\section*{Device-to-device spread of $1/f$ noise in MOSFETs}

\subsection*{Premises and conventions}

An nMOSFET has gate width $W$, gate length $L$ and oxide traps that exchange electrons with its channel. Nominally identical devices are held at the same bias and temperature $T$. The premises are:

\begin{enumerate}
\item The drain bias is small, so one Fermi level $E_F$ serves the whole channel. Each trap is either empty or filled, and it switches at constant capture and emission rates.
\item Traps switch independently. Filling a trap changes the drain current by an amount of magnitude $\Delta I$, whatever the state of the other traps.
\item The traps of a device form a Poisson process in position and energy. Their mean density $N_t$, per volume and per energy, is constant.
\item A trap at depth $x$ in the oxide has the relaxation time $\tau=\tau_0e^{x/\lambda}$, with the same $\tau_0$ and the same tunnelling length $\lambda$ for all traps.
\item The amplitude is $\Delta I=s\,u$. The scale $s$ is common to all traps. The number $u$ is drawn independently for each trap, independently of its energy and depth, from a law with finite $\langle u^4\rangle$.
\end{enumerate}

The spectral density $S(f)$ is one-sided, and $\omega=2\pi f$ with $f>0$. For a current with stationary autocovariance $C(t)$,
\begin{equation}
S(f)=4\int_0^\infty C(t)\cos(\omega t)\,dt .
\label{eq:wk}
\end{equation}
$S(f)$ denotes the spectrum of one device with its traps held fixed, without the statistical error of a finite record. Angle brackets average over devices, or over the amplitude law where the bracket holds an amplitude. The spread sought is $\sigma_S/\langle S\rangle$, where $\sigma_S$ is the standard deviation of $S(f)$ over devices at fixed $f$.

\subsection*{Step 1: spectrum of one trap}

Let $\tau_c$ be the mean time to capture when the trap is empty, and $\tau_e$ the mean time to emission when it is filled. The probability $P(t)$ that the trap is filled obeys
\begin{equation}
\frac{dP}{dt}=\frac{1-P}{\tau_c}-\frac{P}{\tau_e}
=-\frac{P-p}{\tau},\qquad
\frac1\tau=\frac1{\tau_c}+\frac1{\tau_e},\qquad
p=\frac{\tau_e}{\tau_c+\tau_e}.
\end{equation}
A trap known to be filled at time 0 starts from $P(0)=1$, so
\begin{equation}
P(t)=p+(1-p)e^{-t/\tau}.
\end{equation}
Let $n(t)$ be 1 for a filled trap and 0 for an empty one. The product $n(0)n(t)$ is 1 if the trap is filled at both times, which has probability $p\,P(t)$. Hence
\begin{equation}
\langle n(0)n(t)\rangle_t-p^2
=p\left[p+(1-p)e^{-t/\tau}\right]-p^2
=p(1-p)e^{-t/\tau},
\end{equation}
where the subscript $t$ marks an average over the switching of one trap. The current covariance is $\Delta I^2$ times this. The transform needed in (\ref{eq:wk}) is
\begin{equation}
\int_0^\infty e^{-t/\tau}\cos(\omega t)\,dt
=\mathrm{Re}\,\frac{1}{1/\tau-i\omega}
=\frac{\tau}{1+\omega^2\tau^2}.
\end{equation}
One trap therefore contributes the Lorentzian
\begin{equation}
h=4\,\Delta I^2\,p(1-p)\,\frac{\tau}{1+\omega^2\tau^2}.
\label{eq:lor}
\end{equation}
Check of the prefactor: since $\int_0^\infty 4\tau\,df/(1+4\pi^2f^2\tau^2)=1$, the integral of $h$ over $f$ is $\Delta I^2p(1-p)$, the variance of the two-level current.

Because the traps switch independently, their covariances add, and so do their spectra:
\begin{equation}
S(f)=\sum_i h_i(f).
\end{equation}

\subsection*{Step 2: trap density in energy and $\ln\tau$}

In thermal equilibrium with the channel,
\begin{equation}
p(E)=\frac{1}{1+e^{(E-E_F)/kT}} .
\end{equation}
Here $E$ is the effective trap level, which includes any constant shift from degeneracy. Such a shift leaves a uniform energy density unchanged.

At fixed energy, $\ln\tau=\ln\tau_0+x/\lambda$ gives $dx=\lambda\,d\ln\tau$. The mean number of traps in $dE\,d\ln\tau$ is then
\begin{equation}
d\mu=WL\,N_t\,dx\,dE=WL\,N_t\lambda\,dE\,d\ln\tau .
\label{eq:density}
\end{equation}
The density is uniform in $E$ and in $\ln\tau$. It is convenient to define the pure number
\begin{equation}
\nu=WL\,N_t\lambda kT,
\end{equation}
the mean number of traps in an energy interval $kT$ and a unit interval of $\ln\tau$.

The energy range is taken as the whole axis. The relaxation times run from $\tau_1$ to $\tau_2$, and the limit $\omega\tau_1\to0$, $\omega\tau_2\to\infty$ is taken. Finite time limits are restored in Step 7.

\subsection*{Step 3: Campbell's theorem}

Divide the space of trap parameters $(E,\ln\tau,u)$ into small cells. Cell $j$ holds $N_j$ traps, each contributing $h_j$. For a Poisson process the $N_j$ are independent Poisson numbers, and each has a variance equal to its mean $\mu_j$. With $S=\sum_jN_jh_j$,
\begin{equation}
\langle S\rangle=\sum_j\mu_jh_j,\qquad
\sigma_S^2=\sum_j h_j^2\,\mathrm{Var}(N_j)=\sum_j\mu_jh_j^2 .
\end{equation}
Refining the cells turns the sums into integrals:
\begin{equation}
\langle S\rangle=\int\langle h\rangle_u\,d\mu,\qquad
\sigma_S^2=\int\langle h^2\rangle_u\,d\mu ,
\label{eq:campbell}
\end{equation}
where $\langle\cdot\rangle_u$ averages over the amplitude law. The variance contains the mean square of $h$, not the variance of $h$, because the number of traps fluctuates too. This is why a spread remains even when all traps are alike.

\subsection*{Step 4: mean spectrum}

Insert (\ref{eq:lor}) and (\ref{eq:density}) in the first integral of (\ref{eq:campbell}). By premise 5 the amplitude average factors out, and the rest is a product of an energy integral and a time integral.

\emph{Energy.} Differentiating the Fermi function gives $dp/dE=-p(1-p)/kT$, so $p(1-p)\,dE=-kT\,dp$. As $E$ rises from $-\infty$ to $\infty$, $p$ falls from 1 to 0:
\begin{equation}
\int_{-\infty}^{\infty}p(1-p)\,dE=kT\int_0^1dp=kT .
\end{equation}

\emph{Time.} With $d\ln\tau=d\tau/\tau$,
\begin{equation}
\int\frac{\tau}{1+\omega^2\tau^2}\,d\ln\tau
=\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\pi}{2\omega}=\frac{1}{4f}.
\end{equation}

The factor 4 of the Lorentzian cancels the 4 in the denominator:
\begin{equation}
\langle S(f)\rangle=\frac{\nu\,\langle\Delta I^2\rangle}{f}.
\label{eq:mean}
\end{equation}
The average over devices is a $1/f$ spectrum.

\subsection*{Step 5: variance}

The second integral of (\ref{eq:campbell}) contains
\begin{equation}
h^2=16\,\Delta I^4\,p^2(1-p)^2\,\frac{\tau^2}{(1+\omega^2\tau^2)^2}.
\end{equation}

\emph{Energy.} The same substitution uses up one factor $p(1-p)$ and leaves the other:
\begin{equation}
\int_{-\infty}^{\infty}p^2(1-p)^2\,dE
=kT\int_0^1p(1-p)\,dp
=kT\left(\frac12-\frac13\right)=\frac{kT}{6}.
\end{equation}

\emph{Time.} With $v=1+\omega^2\tau^2$ and $dv=2\omega^2\tau\,d\tau$,
\begin{equation}
\int_0^\infty\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}
=\frac{1}{2\omega^2}\int_1^\infty\frac{dv}{v^2}
=\frac{1}{2\omega^2}.
\end{equation}

Collecting the factors and using $\omega^2=4\pi^2f^2$,
\begin{equation}
\sigma_S^2
=16\,\langle\Delta I^4\rangle\,\nu\cdot\frac16\cdot\frac{1}{8\pi^2f^2}
=\frac{\nu\,\langle\Delta I^4\rangle}{3\pi^2f^2}.
\label{eq:var}
\end{equation}

\subsection*{Step 6: relative spread and area scaling}

Divide the square root of (\ref{eq:var}) by (\ref{eq:mean}). The frequency cancels, and
\begin{equation}
\boxed{\;
\frac{\sigma_S}{\langle S\rangle}
=\frac{K}{\pi\sqrt{3\,WL\,N_t\lambda kT}},\qquad
K=\frac{\sqrt{\langle\Delta I^4\rangle}}{\langle\Delta I^2\rangle}
\;}
\label{eq:result}
\end{equation}

\emph{Amplitude factor.} The scale $s$ cancels, so $K=\sqrt{\langle u^4\rangle}/\langle u^2\rangle$. The variance of $u^2$ is not negative, hence $\langle u^4\rangle\ge\langle u^2\rangle^2$ and $K\ge1$. Two cases:
\begin{itemize}
\item Equal amplitudes: $K=1$, the smallest value.
\item Exponential law with density $e^{-u}$ for $u>0$: the moments are $\langle u^m\rangle=m!$, so $K=\sqrt{4!}/2!=\sqrt6$.
\end{itemize}

\emph{Area.} Let $N_t$, $\lambda$, $T$ and the law of $u$ be the same for all gate areas. Then $K$ does not depend on area, and the relative spread varies as $(WL)^{-1/2}$. Four times the area halves it.

For the absolute quantities the scale $s$ is needed. Suppose that $s/I=\kappa/(WL)$, with $I$ the drain current and $\kappa$ a constant area. Equations (\ref{eq:mean}) and (\ref{eq:var}) give
\begin{equation}
\frac{\langle S\rangle}{I^2}=\frac{\kappa^2\langle u^2\rangle N_t\lambda kT}{WL\,f},\qquad
\frac{\sigma_S}{I^2}=\frac{\kappa^2}{\pi f}\sqrt{\frac{\langle u^4\rangle N_t\lambda kT}{3\,(WL)^3}} .
\end{equation}
Under this premise the mean normalised noise varies as $(WL)^{-1}$ and its standard deviation as $(WL)^{-3/2}$.

\emph{Consistency check.} Connect $M$ independent devices in parallel. Their spectra add, so the mean and the variance of $S$ both grow by the factor $M$, and the relative spread falls by $\sqrt M$. Equation (\ref{eq:result}) gives the same factor when $WL$ is replaced by $MWL$.

\subsection*{Step 7: finite range of relaxation times}

Let the traps fill depths from $0$ to $d$. Then $\tau_1=\tau_0$ and $\tau_2=\tau_0e^{d/\lambda}$. Write $a=\omega\tau_1$ and $b=\omega\tau_2$. The two time integrals become
\begin{equation}
\int_{\tau_1}^{\tau_2}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\arctan b-\arctan a}{\omega},
\end{equation}
\begin{equation}
\int_{\tau_1}^{\tau_2}\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}
=\frac{1}{2\omega^2}\left(\frac{1}{1+a^2}-\frac{1}{1+b^2}\right).
\end{equation}
The spread (\ref{eq:result}) is thereby multiplied by
\begin{equation}
R=\frac{\pi}{2}\,
\frac{\sqrt{\dfrac{1}{1+a^2}-\dfrac{1}{1+b^2}}}{\arctan b-\arctan a},
\label{eq:R}
\end{equation}
which tends to 1 for $a\to0$ and $b\to\infty$. The independence of frequency belongs to this limit.

\subsection*{Step 8: correlation between two frequencies}

A relative spread that is the same at all frequencies does not make each device a $1/f$ source. To see this, take $\omega_2>\omega_1$ in the limit of Step 2. The cell argument of Step 3 gives the covariance of $S(f_1)$ and $S(f_2)$ as $\int\langle h(f_1)h(f_2)\rangle_u\,d\mu$. Its energy and amplitude factors are those of the variance. Its time factor follows from partial fractions:
\begin{align}
\int_0^\infty\frac{\tau\,d\tau}{(1+\omega_1^2\tau^2)(1+\omega_2^2\tau^2)}
&=\frac{1}{\omega_2^2-\omega_1^2}\int_0^\infty
\left(\frac{\omega_2^2\tau}{1+\omega_2^2\tau^2}-\frac{\omega_1^2\tau}{1+\omega_1^2\tau^2}\right)d\tau\\
&=\frac{1}{\omega_2^2-\omega_1^2}
\left[\frac12\ln\frac{1+\omega_2^2\tau^2}{1+\omega_1^2\tau^2}\right]_0^\infty
=\frac{\ln(\omega_2/\omega_1)}{\omega_2^2-\omega_1^2}.
\end{align}
In the product of the two standard deviations the time factor is $1/(2\omega_1\omega_2)$. With $r=\omega_2/\omega_1$ the correlation coefficient is
\begin{equation}
\rho=\frac{2r\ln r}{r^2-1}=\frac{\ln r}{\sinh(\ln r)} .
\label{eq:rho}
\end{equation}
Since $\sinh z>z$ for $z>0$, $\rho<1$ for $r>1$. If each device had $S=A/f$ with a random $A$ of its own, $\rho$ would be 1. The individual spectra therefore depart from $1/f$, although their mean follows it.

\subsection*{Numerical illustration}

Take a model Si/SiO$_2$ nMOSFET with $W=$ 1~$\mu$m, $L=$ 1~$\mu$m and $T=$ 300~K. The trap parameters are assumed: $N_t=$ 100~$\mu$m$^{-3}$\,meV$^{-1}$, $\lambda=$ 0.1~nm, $d=$ 3~nm and $\tau_0=$ 10~ps. The results belong to this model.

\emph{Trap number.} With $kT=$ 25.9~meV,
\[
\nu=WL\,N_t\lambda kT=\text{0.259} .
\]
The mean number of traps per $kT$ and per unit of $\ln\tau$ is below one.

\emph{Spread.} Equation (\ref{eq:result}) gives
\begin{itemize}
\item equal amplitudes, $K=1$: $\sigma_S/\langle S\rangle=$ 36.1\,\%;
\item exponential amplitudes, $K=\sqrt6$: $\sigma_S/\langle S\rangle=$ 88.5\,\%.
\end{itemize}

\emph{Time limits.} The longest relaxation time is $\tau_2=$ 107~s. Equation (\ref{eq:R}) gives $R=$ 1.00009 at 10~Hz and $R=$ 1.00000 at 1000~Hz, so the spreads above hold at both frequencies to the three figures printed.

\emph{Correlation.} For two frequencies in the ratio $r=$ 10, equation (\ref{eq:rho}) gives $\rho=$ 0.465.

\emph{Area for a chosen spread.} Solving (\ref{eq:result}) for the area at a required relative spread $\delta$ gives
\begin{equation}
WL=\frac{K^2}{3\pi^2\,\delta^2N_t\lambda kT}.
\end{equation}
For $\delta=$ 10\,\% the model needs 13.1~$\mu$m$^2$ with equal amplitudes and 78.4~$\mu$m$^2$ with exponential ones. The ratio of these areas is $K^2=6$.